# The Microscopic Cole-Hopf Transform of Asymmetric Exclusion Growth

## Two velocities for one step

A very long model crystal step, with parameters given in the last section, advances at a stationary mean velocity of 1.2303 nm/s. Its velocity can also be extracted from the mean of an exponential of the height, by taking the logarithm after averaging. For a step that starts as a regular zigzag, that gives 1.2261 nm/s. The difference, 0.0042 nm/s, is a property of the model and not a rounding error. To compute it we need the variable in which this nonlinear growth process has a linear drift. The noise that accompanies this drift then shows how the model is related to a stochastic heat equation.

## The growth rule

Columns are labelled by integers $x$, and their heights satisfy $h(x+1)-h(x)=\pm1$. A local minimum rises by 2 at rate $p$; a local maximum falls by 2 at rate $q$. Both rates are positive and $p\ne q$. If a downward slope is called a particle and an upward slope a hole, deposition at $x$ moves a particle one place to the right and evaporation moves one to the left. This is the asymmetric simple exclusion process.

We work on a ring of $L$ columns, or on the infinite line with a zigzag start. Up to time $t$ the upward and downward jumps of one column are bounded in number by Poisson variables of means $pt$ and $qt$. All exponential moments of a height are therefore finite.

## The exponent that makes the drift linear

Let $\zeta(x)=e^{-\lambda h(x)}$, and let $\mathcal L$ be the generator: $\mathcal L f$ is the sum over allowed moves of the rate times the change of $f$. We seek constants $\lambda\neq0$, $D$ and $c$ such that, in every configuration,
$$\mathcal L\zeta(x)=D[\zeta(x+1)+\zeta(x-1)]-c\,\zeta(x). \tag{1}$$
There are three local shapes. At a minimum both neighbours are higher by 1, at a maximum both are lower by 1, and on a slope there is one of each and no move. Dividing (1) by $\zeta(x)$ gives
$$\begin{aligned}
p(e^{-2\lambda}-1)&=2De^{-\lambda}-c &&\text{(minimum)},\\
q(e^{2\lambda}-1)&=2De^{\lambda}-c &&\text{(maximum)},\\
0&=D(e^\lambda+e^{-\lambda})-c &&\text{(slope)}.
\end{aligned}\tag{2}$$
The third line gives $c=2D\cosh\lambda$. Inserted in the first, it gives
$$p\,e^{-\lambda}(e^{-\lambda}-e^\lambda)=D(e^{-\lambda}-e^\lambda),$$
so $D=pe^{-\lambda}$, because $\lambda\ne0$. The second line gives $D=qe^\lambda$ in the same way. Equating the two expressions, and then multiplying them, yields
$$\lambda=\tfrac12\ln\frac pq,\qquad D=\sqrt{pq},\qquad c=D(e^\lambda+e^{-\lambda})=p+q. \tag{3}$$
No other nonzero exponent works.

Write $\Delta f(x)=f(x+1)+f(x-1)-2f(x)$. Then (1) reads $\mathcal L\zeta=D\Delta\zeta-\nu\zeta$ with
$$\nu=c-2D=(\sqrt p-\sqrt q)^2=2D(\cosh\lambda-1). \tag{4}$$
The factor $e^{\nu t}$ removes the decay term. With
$$Z(x,t)=e^{-\lambda h(x,t)+\nu t}$$
we obtain
$$dZ=D\,\Delta Z\,dt+dM. \tag{5}$$
Here $M$ is a martingale: its increments have zero mean given the past. The drift in (5) is linear for every configuration and for finite $\lambda$. On a ring whose height gains $H$ per turn, the neighbour across the seam is found from $Z(x+L)=e^{-\lambda H}Z(x)$.

Two limits bound the use of (5). As $p\to q$, $\lambda\to0$ and $Z$ becomes the constant 1. The first order in $\lambda$ then gives $\mathcal Lh=D\Delta h$, the linear equation of symmetric growth. As $q\to0$ at fixed $p$, $\lambda\to\infty$ and $D\to0$, so the transform does not exist for purely irreversible deposition.

## The noise is not white

The noise strength is measured by the bracket, whose rate is the sum over moves of the rate times the product of the two jumps of $Z$. Each move changes one column, so the bracket between different columns vanishes. For a single column the contributions are
$$\begin{aligned}
\text{minimum: }&p(e^{-2\lambda}-1)^2Z^2=4q\sinh^2\!\lambda\,Z^2,\\
\text{maximum: }&q(e^{2\lambda}-1)^2Z^2=4p\sinh^2\!\lambda\,Z^2,
\end{aligned}\tag{6}$$
where $pe^{-2\lambda}=q$ and $qe^{2\lambda}=p$ were used.

Let $Z_\pm=Z(x\pm1)$, $a=Z_+/Z$ and $b=Z_-/Z$. Each ratio is $e^{-\lambda}$ for a higher neighbour and $e^{\lambda}$ for a lower one. The quantity $(e^\lambda-a)(e^\lambda-b)/(4\sinh^2\lambda)$ is therefore 1 at a minimum and 0 otherwise, and $(a-e^{-\lambda})(b-e^{-\lambda})/(4\sinh^2\lambda)$ is 1 at a maximum and 0 otherwise. Inserting these indicators in (6) gives
$$\frac1{Z^2}\frac{d\langle M\rangle}{dt}=q(e^\lambda-a)(e^\lambda-b)+p(a-e^{-\lambda})(b-e^{-\lambda}).$$
In the expansion the constant is $qe^{2\lambda}+pe^{-2\lambda}=p+q$, the coefficient of $a+b$ is $-(qe^\lambda+pe^{-\lambda})=-2D$, and that of $ab$ is $p+q$. Hence
$$\frac{d\langle M\rangle}{dt}=(p+q)(Z^2+Z_+Z_-)-2DZ(Z_++Z_-). \tag{7}$$

Now set $g_\pm=Z_\pm-Z$, so that $Z_++Z_-=2Z+\Delta Z$ and $Z_+Z_-=Z^2+Z\Delta Z+g_+g_-$. Since $p+q-2D=\nu$,
$$\frac{d\langle M\rangle}{dt}=2\nu Z^2+\nu Z\Delta Z+(p+q)g_+g_-. \tag{8}$$
The first term is the multiplicative noise of a stochastic heat equation. The last cannot be dropped configuration by configuration. For small $\lambda$, $2\nu\approx2D\lambda^2$, while $(p+q)g_+g_-\approx\pm2D\lambda^2Z^2$, with the plus sign at extrema and the minus sign on slopes. It doubles the noise where a move is possible and cancels it where none is. Equation (5) is thus a discrete heat equation with linear drift and state-dependent jump noise. White noise can emerge only after averaging over many local configurations.

## The mean

The mean of (5) is a closed lattice heat equation, $\partial_tE[Z]=D\Delta E[Z]$. For a zigzag start with $h=0$ on even columns and $h=1$ on odd ones,
$$Z(x,0)=\frac{1+e^{-\lambda}}2+(-1)^x\,\frac{1-e^{-\lambda}}2 .$$
The constant part is preserved. Since $\Delta(-1)^x=-4(-1)^x$, the alternating part decays at rate $4D$. Removing $e^{\nu t}$ gives
$$E[e^{-\lambda h(x,t)}]=e^{-\nu t}\left[\frac{1+e^{-\lambda}}2+(-1)^x\frac{1-e^{-\lambda}}2e^{-4Dt}\right]. \tag{9}$$
For $p=2$, $q=1$ and $t=0.3$, in matching time units, (9) gives 0.836217 on even and 0.785245 on odd columns. Solving the master equation for slopes and heights on a six-column ring gives the same six digits.

## Second moments close as well

Let $u_r$ be the column average of $E[Z(x)Z(x+r)]$, on an untilted ring or on the line with the zigzag start. For $r\ge1$ (and $r<L$ on the ring) the two columns differ and their bracket is zero, so only the drifts contribute. Each of them gives $D(u_{r+1}+u_{r-1}-2u_r)$, and
$$\partial_tu_r=2D(u_{r+1}+u_{r-1}-2u_r),\qquad r\ge1. \tag{10}$$
The value $u_0$ follows from the slope constraint. Because $Z_+/Z$ is either $e^\lambda$ or $e^{-\lambda}$,
$$(Z_+-e^\lambda Z)(Z_+-e^{-\lambda}Z)=Z_+^2-2\cosh\lambda\,ZZ_++Z^2=0.$$
Averaging gives $2u_0-2\cosh\lambda\,u_1=0$, or
$$u_0=\cosh\lambda\;u_1. \tag{11}$$
On the six-column ring with $p=2$, $q=1$, started from successive slopes $+,+,-,+,-,-$, the master equation gives $u_0=0.582843$ and $u_1=0.549510$ at $t=2$. Their ratio, 1.0607, is $\cosh\lambda$ for $\lambda=0.34657$.

On the infinite line, (10) and (11) have the localized solution $u_r\propto(\cosh\lambda)^{-r}e^{\gamma t}$ with
$$\gamma=2D\left(\cosh\lambda+\frac1{\cosh\lambda}-2\right)=\frac{2D(\cosh\lambda-1)^2}{\cosh\lambda}\approx\frac{D\lambda^4}2. \tag{12}$$
Extended waves $e^{ikr}$ have rates $4D(\cos k-1)\le0$, so this bound state governs the late growth of the second moment. The natural scaled time is $\tau=D\lambda^4t$.

## The weak-asymmetry limit

For small $\lambda$, $u_r$ varies slowly with $r$ and becomes a function $G(r,t)$. Equation (10) becomes $\partial_tG=2D\,\partial_r^2G$. Equation (11) gives $u_1-u_0=-(\cosh\lambda-1)u_1$, hence
$$\partial_rG(0,t)=-\kappa G(0,t),\qquad\kappa=\frac{\lambda^2}2. \tag{13}$$
The zigzag start tends to $G(r,0)=1$.

To find $G(0,t)$, define $W=\partial_rG+\kappa G$. It obeys the same diffusion equation, vanishes at $r=0$ and starts from $\kappa$, so $W=\kappa\,\mathrm{erf}(r/\sqrt{8Dt})$ and $\partial_rW(0,t)=\kappa/\sqrt{2\pi Dt}$. At $r=0$,
$$\partial_r^2G=\partial_rW-\kappa\,\partial_rG=\partial_rW+\kappa^2G .$$
Multiplying by $2D$ and changing to $\tau$, with $U(\tau)=G(0,t)$, gives
$$\frac{dU}{d\tau}=\frac U2+\frac1{\sqrt{2\pi\tau}},\qquad U(0)=1. \tag{14}$$
The integrating factor $e^{-\tau/2}$ and the substitution $s=2y^2$ in the remaining integral lead to
$$U(\tau)=e^{\tau/2}\left[1+\mathrm{erf}\sqrt{\tau/2}\,\right]. \tag{15}$$

Compare this with the Itô equation
$$\partial_tZ=D\,\partial_x^2Z+\sigma Z\xi, \tag{16}$$
where $\xi$ is white noise of unit strength and the column spacing is the unit of length. Its two-point function obeys $\partial_tG=2D\,\partial_r^2G+\sigma^2\delta(r)G$. Integration across $r=0$ gives $4D\,\partial_rG(0^+)=-\sigma^2G(0)$. Agreement with (13) requires $\sigma^2=2D\lambda^2$, the strength of the first term in (8).

The fate of the gradient term can now be settled in the mean. The column average of $g_+g_-$ is $u_2-2u_1+u_0$, which by (10) equals $\partial_tu_1/(2D)$, a total time derivative. Using $p+q=2D\cosh\lambda$ and (11), its integrated contribution relative to that of $2\nu Z^2$ is
$$R=\frac{u_0(t)-u_0(0)}{2\nu\int_0^tu_0\,ds}\approx\frac{\lambda^2}2\,\frac{U(\tau)-1}{\int_0^\tau U\,ds}. \tag{17}$$
Integrating (14) gives $\int_0^\tau U\,ds=2(U-1)-4\sqrt{\tau/2\pi}$. At $\tau=1$, $U=2.7743$, the integral is 1.953 and $R\approx0.454\lambda^2$.

The lattice system (10)–(11), solved at fixed $\tau=1$, gives:

| $\lambda$ | $R$ | $u_0$ / (conserved mean of $Z$)² |
|---|---|---|
| 0.4 | 0.0696 | 2.7898 |
| 0.2 | 0.0180 | 2.7782 |
| 0.1 | 0.0045 | 2.7753 |

Halving $\lambda$ reduces $R$ about fourfold, and the second moment approaches 2.7743. The middle term of (8) is also small: the average of $Z\Delta Z$ is $2(u_1-u_0)$, so its share relative to $2\nu Z^2$ is $1/\cosh\lambda-1\approx-\lambda^2/2$.

For the zigzag start and in the limit of small $\lambda$ at fixed $\tau$, these results identify the first two moments with those of (16). Convergence of the whole random process needs control of the bracket along individual histories, which is not proved here. Formally, $h=(\nu t-\ln Z)/\lambda$ turns (16) into the Kardar-Parisi-Zhang equation with nonlinear term $-D\lambda(\partial_xh)^2$, apart from a divergent constant due to the white noise.

## Why the two velocities differ

On an untilted ring, a configuration with $n$ local maxima also has $n$ local minima. It is left at total rate $(p+q)n$. It is entered at rate $p$ through each maximum, just deposited, and at rate $q$ through each minimum, just evaporated, again $(p+q)n$ in total. The uniform distribution over slope configurations is therefore stationary, and the finite ring relaxes to it. On a large ring a column is a minimum with probability 1/4 and a maximum with probability 1/4, so
$$v=2\cdot\tfrac14(p-q)=\frac{p-q}2=D\sinh\lambda. \tag{18}$$
On a finite untilted ring each probability is larger by the factor $L/(L-1)$. For six columns with $p=2$, $q=1$ this gives 0.600 instead of 0.500.

By (9), the logarithm of the mean exponential gives, for the zigzag start, the annealed velocity $\nu/\lambda$. The starting condition matters here: on an infinite line with random initial slopes, the mean exponential decays at a different rate. With (4),
$$\lambda v-\nu=D(\lambda\sinh\lambda-2\cosh\lambda+2)=D\left[\frac{\lambda^4}6-\frac{\lambda^4}{12}+O(\lambda^6)\right]\approx\frac{D\lambda^4}{12}. \tag{19}$$
The exponential $e^{-\lambda h}$ with $\lambda>0$ gives extra weight to histories that have grown less than average. Its mean therefore decays more slowly than $e^{-\lambda vt}$. The transform makes the mean of $Z$ easy to compute, but the logarithm of that mean is not the mean height.

## A kinked step in numbers

Consider a step on a square lattice running at 45° to the close-packed edges. An atom attached at an inner corner makes two in-plane bonds, and an atom detached from an outer corner breaks two. With nearest-neighbour bonds the ratio of rates is then the same at every corner, $p/q=e^{\Delta\mu/kT}$, and $\lambda=\Delta\mu/2kT$ is half the driving force per atom in thermal units.

Take a surface cell of 0.40 nm, hence a column spacing and height unit of $0.40/\sqrt2=0.283$ nm. Let $T=870$ K, $kT=0.0750$ eV, and $p/q=1.5$ at the step edge, so that $\Delta\mu=0.030$ eV. With an attempt rate of $10^{13}$ s⁻¹, a terrace barrier of 1.55 eV and a bond energy of 0.24 eV,
$$q=10^{13}e^{-2.03/0.07497}\ \mathrm{s^{-1}}\approx17.4\ \mathrm{s^{-1}},\qquad p=1.5\,q\approx26.1\ \mathrm{s^{-1}}.$$
Then $\lambda=0.203$, $D=21.3$ s⁻¹ and $\nu=0.879$ s⁻¹. The stationary velocity is $\tfrac12(26.1-17.4)\times0.283\approx1.23$ nm/s. The annealed one is $(0.8788/0.2027)\times0.2828\approx1.226$ nm/s. Equation (19) predicts a difference of 0.00419 nm/s, against the full 0.00420 nm/s. These values hold for a very long step. On a ring of $L$ columns the annealed velocity is unchanged while the stationary one carries the factor $L/(L-1)$, so the difference grows by $v/(L-1)$: it is doubled at about 290 columns (83 nm) and is still 0.0052 nm/s at 350 nm. The gap is only 0.3% of the velocity, but the nonlinearity also changes how the fluctuations grow. The natural units for this are a length $0.283/\lambda^2\approx6.9$ nm and a time $1/(D\lambda^4)\approx28$ s. They are scales and not sharp thresholds: from a zigzag start the change builds up slowly and can take many such times to complete.

These inputs are rough effective values in the regime of GaAs(001) molecular-beam epitaxy; surface reconstruction and the separate arsenic kinetics are left out. For terraces $w=10$ nm wide, the velocity corresponds to a flux $F=v/w=0.12$ monolayers per second, an ordinary slow growth rate. The assumption that fails is a fixed supersaturation at the edge, independent of terrace transport. With a terrace diffusion coefficient $D_t=420$ nm²/s, the steady balance $D_tn''=-F$, with equal coverage $n$ at both edges and no islands forming between them, needs an extra adatom coverage at mid-terrace of $Fw^2/8D_t=0.0037$ monolayers. An adatom lacks the two in-plane bonds of a corner atom, so the equilibrium coverage of isolated adatoms is about $e^{-0.48/0.07497}=0.00166$. At a supersaturation of 1.5 the excess at the edge is half of this, only 0.00083, so the ratio is 4.4. If the supersaturation of 1.5 were held at mid-terrace instead, the edge excess and the velocity would fall by a factor $1+4.4$, to about 0.23 nm/s. The 1.23 nm/s therefore describes corner kinetics alone at a prescribed edge supersaturation and does not predict the velocity of a GaAs step. An additional attachment barrier of 0.28 eV would reduce the ratio to 0.1, at the price of a velocity of 0.028 nm/s.

Two other omissions limit the example further. The rule $h(x+1)-h(x)=\pm1$ forbids atoms on straight edge segments. Their occupancy would be only about $1.5\,e^{-0.24/0.07497}=0.06$, but each of them can create new inner corners where further atoms attach with two bonds, so their effect on the velocity is not small: if atoms may attach at rate $p$ at every site with a neighbour and detach at rate $q\,e^{(2-m)\,0.24/0.07497}$ from a site with $m\le3$ in-plane bonds, the step advances at roughly 1.9 nm/s, about 50% faster and far outside the 0.3% gap. Neighbouring steps are also left out. With independent slopes the rms height difference over $n$ columns is $\sqrt n$, which reaches the terrace width over about 350 nm of step. Since both neighbours wander, they can touch over considerably shorter lengths. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Test rates p, q (1/time unit): 2.0, 1.0
Test exponent lam: 0.34657; D: 1.41421; nu: 0.17157
Largest drift identity error: 1.4e-15
Largest bracket identity error: 2.8e-14
Smallest residual, wrong exponents: 0.070
Ring columns: 6; height-resolved states: 1020
Mean-field-of-Z error, master vs kernel: 1.0e-15
Zigzag test time (time units): 0.3
Zigzag E exp(-lam h), master, even/odd: 0.836217 / 0.785245
Zigzag E exp(-lam h), formula, even/odd: 0.836217 / 0.785245
Two-point test time (time units): 2.0
Two-point u0, u1 from master: 0.582843, 0.549510
Two-point closure error: 3.3e-16
Stationary velocity, ring / line (height/time): 0.600 / 0.500
Scaled time tau = D lam^4 t: 1.0
lam 0.4: gradient/main noise 0.06963; normalized second moment 2.7898
lam 0.2: gradient/main noise 0.01797; normalized second moment 2.7782
lam 0.1: gradient/main noise 0.00453; normalized second moment 2.7753
Continuum normalized second moment: 2.7743
Temperature: 870 K; kT: 0.07497 eV
Attempt rate (rough): 1e+13 1/s
Terrace barrier, bond (rough): 1.55, 0.24 eV
Surface cell: 0.40 nm; column spacing: 0.2828 nm
Supersaturation p/q: 1.50
Driving force per atom: 0.03040 eV
Detachment q, attachment p: 17.399, 26.098 1/s
Step lam: 0.20273; D: 21.309 1/s; nu: 0.8788 1/s
Stationary step velocity: 1.2303 nm/s
Annealed velocity nu/lam: 1.2261 nm/s
Velocity difference: 0.00420 nm/s
Leading-order difference D lam^3/12: 0.00419 nm/s
Nonlinear length, time: 6.88 nm, 27.8 s
E exp(-lam h) at 0.1 s, even/odd: 0.83185 / 0.83182
Neglected straight-edge occupancy: 0.0611
Terrace width: 10 nm; matching flux: 0.1230 ML/s
Terrace diffusion coefficient: 419.9 nm2/s
Equilibrium adatom coverage: 0.00166 ML
Edge excess coverage: 0.00083 ML
Terrace excess needed for supply: 0.00366 ML
Supply excess / edge excess: 4.42
Extra attachment barrier for ratio 0.1: 0.284 eV
Step velocity with that barrier: 0.0278 nm/s
Step length at which wandering spans a terrace: 354 nm
```
